**Band offset and depletion bending in a p-N heterojunction**

The program shows that depletion charge bends the band edges over many nanometres without changing their jump at the interface. Here $N_a$ and $N_d$ are the acceptor and donor densities, $\Delta E_c$ is the conduction band offset, and $\delta_p$ and $\delta_n$ are the distances of the Fermi level from the majority band edges in the bulk. A nonlinear Poisson solver, with the interface dipole included as charge, is compared with the analytic formulas for three doping pairs. The program asserts agreement for the jump, the bulk-to-bulk difference $\delta_n+\delta_p-E_{g1}$, the interface fields and, within a fraction of the Debye lengths, the depletion width. For the main doping pair it also asserts the apparent offset read at several distances from the interface. Two further runs assert that removing the dipole changes the jump but not the bulk difference, and that an added charge sheet changes the fields but not the jump. The output shows a jump of 0.200 eV at all three doping pairs, while the width runs from about 500 to 107 nm. The offset's value is an input; the closing estimates size effects that the model leaves out.

## Numerical check

```python
"""
Result under test: in a doped p-N heterojunction the band offset is the jump of
the band edge at the interface. Depletion charge bends the edges over many nm
but leaves this jump unchanged; the difference between the flat bulk edges is
    Ec(+inf) - Ec(-inf) = delta_n + delta_p - Eg1,
which does not contain the offset.

Symbols (atomic units inside, Fermi level = 0):
  U             electrostatic energy of an electron, (eps U')' = 4 pi rho
  na, nd        acceptor density (x < 0), donor density (x > 0)
  delta_p/n     distance of the Fermi level from the majority band edge in bulk
  bending       total band bending over both sides
  x1, x2        depletion lengths;  f1, f2  slopes of U at the interface (size)
The solver knows nothing of the depletion formulas except for its box length.
Material parameters are rough values in the regime of p-GaAs / N-AlGaAs.
"""
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros

HA = pc['Hartree energy in eV'][0]
NM = 1 / (pc['Bohr radius'][0] * 1e9)          # one nm in bohr
CM3 = 1 / (1e7 * NM) ** 3                      # one cm^-3 in bohr^-3
CM2 = 1 / (1e7 * NM) ** 2                      # one cm^-2 in bohr^-2
MVCM = HA * NM * 10                            # hartree/bohr in MV/cm
KB = pc['Boltzmann constant in eV/K'][0] / HA
PI = np.pi

KT = KB * 300
EPS1, EPS2 = 13.0, 12.0
EG1, EG2 = 1.4 / HA, 1.7 / HA
ME1, ME2, MH = 0.07, 0.08, 0.5
LEVEL_TERM, DIPOLE_STEP = 0.08 / HA, 0.12 / HA
OFFSET = LEVEL_TERM + DIPOLE_STEP
H = 0.1 * NM                                   # grid spacing
ARM = 2.5 * H                                  # dipole sheets at -ARM, +ARM
SIGMA = DIPOLE_STEP / (4 * PI * ARM * (1 / EPS1 + 1 / EPS2))


def band_states(mass, kt=KT):
    """Effective density of states of a parabolic band."""
    return 2 * (mass * kt / (2 * PI)) ** 1.5


def depletion(na, nd, offset, gap1=EG1, kt=KT):
    """Depletion formulas with the carrier-tail correction of 2 kT."""
    delta_p = kt * np.log(band_states(MH, kt) / na)
    delta_n = kt * np.log(band_states(ME2, kt) / nd)
    bending = offset + gap1 - delta_p - delta_n
    x1 = np.sqrt((bending - 2 * kt) * EPS1 * EPS2 * nd
                 / (2 * PI * na * (EPS1 * na + EPS2 * nd)))
    x2 = na * x1 / nd
    return dict(delta_p=delta_p, delta_n=delta_n, bending=bending, x1=x1, x2=x2,
                f1=4 * PI * na * x1 / EPS1, f2=4 * PI * nd * x2 / EPS2)


def debye(eps, density):
    return np.sqrt(eps * KT / (4 * PI * density))


def solve_poisson(na, nd, sigma=SIGMA, sheet=0.0):
    """Nonlinear Poisson equation, zero slope at both ends, damped Newton."""
    guess = depletion(na, nd, OFFSET)
    left_n = int((guess['x1'] + 12 * debye(EPS1, na)) / H)
    right_n = int((guess['x2'] + 12 * debye(EPS2, nd)) / H)
    x = (np.arange(-left_n, right_n) + 0.5) * H
    left = x < 0
    face = np.where(left[1:], EPS1, EPS2)
    face[left_n - 1] = 2 * EPS1 * EPS2 / (EPS1 + EPS2)
    fixed = np.where(left, -na, nd)
    fixed[left_n - 3] += sigma / H
    fixed[left_n + 2] -= sigma / H
    fixed[left_n - 1:left_n + 1] += sheet / (2 * H)
    term = np.where(left, 0.0, LEVEL_TERM)
    gap = np.where(left, EG1, EG2)
    nc = np.where(left, band_states(ME1), band_states(ME2))
    nv = band_states(MH)

    def carriers(u):
        n = nc * np.exp(np.minimum(-(u + term) / KT, 200))
        p = nv * np.exp(np.minimum((u + term - gap) / KT, 200))
        return n, p

    def functional(u):                         # convex; its minimum solves Poisson
        n, p = carriers(u)
        return (np.sum(face * np.diff(u) ** 2) / (2 * H * H)
                + 4 * PI * np.sum(fixed * u + KT * (n + p)))

    u = np.where(left, EG1 - guess['delta_p'], guess['delta_n'] - LEVEL_TERM)
    converged = False
    for _ in range(300):
        n, p = carriers(u)
        flux = face * np.diff(u) / H ** 2
        gradient = 4 * PI * (fixed + p - n)
        gradient[:-1] -= flux
        gradient[1:] += flux
        matrix = np.zeros((3, len(x)))
        matrix[0, 1:] = -face / H ** 2
        matrix[2, :-1] = -face / H ** 2
        matrix[1] = 4 * PI * (n + p) / KT
        matrix[1, :-1] += face / H ** 2
        matrix[1, 1:] += face / H ** 2
        step = solve_banded((1, 1), matrix, -gradient)
        if np.max(np.abs(step)) < 1e-9:
            u = u + step
            converged = True
            break
        value, scale = functional(u), 1.0
        while functional(u + scale * step) > value + 1e-10 * abs(value):
            scale /= 2
            if scale < 1e-6:
                break
        u = u + scale * step
    assert converged
    n, p = carriers(u)
    ec = u + term
    # extrapolate each side to x = 0 from outside the dipole layer
    near_l = (x < -0.5 * NM) & (x > -4 * NM)
    near_r = (x > 0.5 * NM) & (x < 4 * NM)
    fit_l = np.polyfit(x[near_l], ec[near_l], 2)
    fit_r = np.polyfit(x[near_r], ec[near_r], 2)
    width = H * (np.sum(p[left] < na / 2) + np.sum(n[~left] < nd / 2))
    return dict(x=x, ec=ec, jump=fit_r[2] - fit_l[2], f1=-fit_l[1], f2=-fit_r[1],
                bulk=ec[-1] - ec[0], width=width,
                free=max(n[near_l].max(), p[near_r].max()))


print("INPUT (rough, p-GaAs/N-AlGaAs regime), T = 300 K")
print(f"gaps: {EG1*HA:.2f} and {EG2*HA:.2f} eV; permittivities {EPS1:.0f}, {EPS2:.0f}")
print(f"masses: electron {ME1}, {ME2}; hole {MH}")
print(f"material term {LEVEL_TERM*HA:.2f} eV + dipole {DIPOLE_STEP*HA:.2f} eV")
print(f"conduction offset put in: {OFFSET*HA:.2f} eV")
print(f"valence edge jump: {(OFFSET-EG2+EG1)*HA:.2f} eV")
print(f"kT = {KT*HA:.5f} eV")
print(f"dipole sheets at +-{ARM/NM:.2f} nm, charge {SIGMA/CM2:.3e} cm^-2")

# Three doping pairs: the jump stays, everything else moves
print("POISSON SOLUTIONS")
cases = [(2e16, 1e16), (2e17, 1e17), (1e18, 2e17)]
for na_cm, nd_cm in cases:
    na, nd = na_cm * CM3, nd_cm * CM3
    sol, dep = solve_poisson(na, nd), depletion(na, nd, OFFSET)
    bulk_formula = dep['delta_n'] + dep['delta_p'] - EG1
    assert abs(sol['jump'] - OFFSET) * HA < 3e-4
    assert abs(sol['bulk'] - bulk_formula) * HA < 2e-4
    assert abs(sol['f1'] / dep['f1'] - 1) < 5e-3
    assert abs(sol['f2'] / dep['f2'] - 1) < 5e-3
    # half-density points are blurred on the scale of the Debye lengths
    blur = debye(EPS1, na) + debye(EPS2, nd)
    assert abs(sol['width'] - dep['x1'] - dep['x2']) < 0.5 * blur
    print(f"Na {na_cm:.0e}, Nd {nd_cm:.0e} cm^-3: jump {sol['jump']*HA:.4f} eV")
    print(f"  bulk-to-bulk {sol['bulk']*HA:.4f} eV, bending {dep['bending']*HA:.4f} eV")
    print(f"  width: Poisson {sol['width']/NM:.1f} nm, "
          f"formula {(dep['x1']+dep['x2'])/NM:.1f} nm")

# Main example in detail
na, nd = 2e17 * CM3, 1e17 * CM3
sol, dep = solve_poisson(na, nd), depletion(na, nd, OFFSET)
x1, x2, f1, f2 = (dep[key] for key in ('x1', 'x2', 'f1', 'f2'))
print("MAIN EXAMPLE: Na 2e17, Nd 1e17 cm^-3")
print(f"delta_p {dep['delta_p']*HA:.4f} eV, delta_n {dep['delta_n']*HA:.4f} eV")
print(f"bending less 2kT: {(dep['bending']-2*KT)*HA:.4f} eV")
print(f"x1 = {x1/NM:.1f} nm, x2 = {x2/NM:.1f} nm")
print(f"fields, formula: {f1*MVCM:.4f} and {f2*MVCM:.4f} MV/cm")
print(f"fields, Poisson: {sol['f1']*MVCM:.4f} and {sol['f2']*MVCM:.4f} MV/cm")
print(f"depletion charge per side: {na*x1/CM2:.3e} cm^-2")

# Offset as read a distance d away on both sides
curvature = 2 * PI * (na / EPS1 + nd / EPS2)


def reading_formula(d):
    return OFFSET - (f1 + f2) * d + curvature * d * d


def reading_poisson(d):
    return np.interp(d, sol['x'], sol['ec']) - np.interp(-d, sol['x'], sol['ec'])


for d_nm in (1, 5, 20):
    a, b = reading_formula(d_nm * NM), reading_poisson(d_nm * NM)
    assert abs(a - b) * HA < 2e-3
    print(f"read at d = {d_nm} nm: formula {a*HA:.4f}, Poisson {b*HA:.4f} eV")
d_zero = ((f1 + f2) - np.sqrt((f1 + f2) ** 2 - 4 * curvature * OFFSET)) / (2 * curvature)
assert abs(reading_poisson(d_zero)) * HA < 1e-3
print(f"reading falls to zero at d = {d_zero/NM:.2f} nm")

# Remove the dipole: jump changes, bulk difference does not
bare = solve_poisson(na, nd, sigma=0.0)
assert abs(bare['jump'] - LEVEL_TERM) * HA < 3e-4
assert abs(bare['bulk'] - sol['bulk']) * HA < 1e-4
print(f"no dipole: jump {bare['jump']*HA:.4f} eV, bulk-to-bulk {bare['bulk']*HA:.4f} eV")

# Add a charge sheet: fields change, jump does not
sheet = 2e11 * CM2
charged = solve_poisson(na, nd, sheet=sheet)
assert abs(charged['jump'] - OFFSET) * HA < 3e-4
kink = EPS1 * charged['f1'] - EPS2 * charged['f2']
assert abs(kink / (4 * PI * sheet) - 1) < 1e-2
print(f"sheet {sheet/CM2:.0e} cm^-2: jump {charged['jump']*HA:.4f} eV")
print(f"  fields {charged['f1']*MVCM:.4f} and {charged['f2']*MVCM:.4f} MV/cm")

# Size of what the model leaves out
print("NEGLECTED EFFECTS, main example (estimates)")
ratio = nd / band_states(ME2)


def fermi_half(eta):
    # t = s^2 removes the square-root singularity at the lower limit
    value = quad(lambda s: 2 * s * s / (1 + np.exp(s * s - eta)), 0, 8)[0]
    return 2 / np.sqrt(PI) * value


eta = brentq(lambda e: fermi_half(e) - ratio, -10, 5)
print(f"electron degeneracy: bending {KT*(eta-np.log(ratio))*HA*1000:+.2f} meV")


def ionized(density, states, depth_ev, degeneracy):
    c = degeneracy * density / states * np.exp(depth_ev / HA / KT)
    return (-1 + np.sqrt(1 + 4 * c)) / (2 * c)


ion_d = ionized(nd, band_states(ME2), 0.006, 2)
ion_a = ionized(na, band_states(MH), 0.03, 4)
print("rough dopant depths: donor 0.006 eV, acceptor 0.03 eV")
print(f"ionized in bulk: donors {ion_d:.2f}, acceptors {ion_a:.2f}")
print(f"  change of bending {KT*np.log(ion_d*ion_a)*HA*1000:+.1f} meV")
hot = depletion(na, nd, OFFSET, gap1=EG1 - 0.05 / HA, kt=KB * 400)
print(f"400 K, gap 0.05 eV smaller (rough): bending {hot['bending']*HA:.3f} eV, "
      f"width {(hot['x1']+hot['x2'])/NM:.0f} nm")
# independent dopants in half-spheres of radius x1 and x2: variances add
spread = np.sqrt(2 * PI * (na * x1 / EPS1 ** 2 + nd * x2 / EPS2 ** 2))
print(f"random dopants: rms shift of both edges {spread*HA*1000:.0f} meV")
notch = -ai_zeros(1)[0][0] * (f1 ** 2 / (2 * ME1)) ** (1 / 3)
print(f"notch level, hard-wall upper estimate: {notch*HA:.3f} eV")
print(f"largest minority density near interface: {sol['free']/CM3:.1e} cm^-3")
reduced = ME1 * MH / (ME1 + MH)
exponent = 4 * np.sqrt(2 * reduced) * EG1 ** 1.5 / (3 * f2)
action = quad(lambda s: 2 * np.sqrt(2 * reduced * EG1 * (1 - s)), 0, 1)[0] * EG1 / f2
assert abs(action / exponent - 1) < 1e-6
print(f"band-to-band tunnelling: log10(probability) = {-exponent/np.log(10):.0f}")
print(f"peak field / rough breakdown field 0.5 MV/cm: {f2*MVCM/0.5:.2f}")
print(f"field drop over the dipole layer: {(f1+f2)*ARM*HA*1000:.1f} meV")
cell = 5 * 0.4 * 0.4 * NM ** 3
print(f"donors in a 5 x 0.4 x 0.4 nm supercell: {nd*cell:.1e}")
print("verified")
```

It prints:

```
INPUT (rough, p-GaAs/N-AlGaAs regime), T = 300 K
gaps: 1.40 and 1.70 eV; permittivities 13, 12
masses: electron 0.07, 0.08; hole 0.5
material term 0.08 eV + dipole 0.12 eV
conduction offset put in: 0.20 eV
valence edge jump: -0.10 eV
kT = 0.02585 eV
dipole sheets at +-0.25 nm, charge 1.655e+13 cm^-2
POISSON SOLUTIONS
Na 2e+16, Nd 1e+16 cm^-3: jump 0.2000 eV
  bulk-to-bulk -1.1380 eV, bending 1.3380 eV
  width: Poisson 500.9 nm, formula 512.5 nm
Na 2e+17, Nd 1e+17 cm^-3: jump 0.2000 eV
  bulk-to-bulk -1.2571 eV, bending 1.4571 eV
  width: Poisson 165.7 nm, formula 169.4 nm
Na 1e+18, Nd 2e+17 cm^-3: jump 0.2000 eV
  bulk-to-bulk -1.3166 eV, bending 1.5166 eV
  width: Poisson 106.5 nm, formula 108.7 nm
MAIN EXAMPLE: Na 2e17, Nd 1e17 cm^-3
delta_p 0.0980 eV, delta_n 0.0449 eV
bending less 2kT: 1.4054 eV
x1 = 56.5 nm, x2 = 112.9 nm
fields, formula: 0.1572 and 0.1703 MV/cm
fields, Poisson: 0.1572 and 0.1703 MV/cm
depletion charge per side: 1.129e+12 cm^-2
read at d = 1 nm: formula 0.1675, Poisson 0.1675 eV
read at d = 5 nm: formula 0.0416, Poisson 0.0416 eV
read at d = 20 nm: formula -0.3691, Poisson -0.3691 eV
reading falls to zero at d = 6.37 nm
no dipole: jump 0.0800 eV, bulk-to-bulk -1.2571 eV
sheet 2e+11 cm^-2: jump 0.2000 eV
  fields 0.1757 and 0.1602 MV/cm
NEGLECTED EFFECTS, main example (estimates)
electron degeneracy: bending +1.61 meV
rough dopant depths: donor 0.006 eV, acceptor 0.03 eV
ionized in bulk: donors 0.75, acceptors 0.81
  change of bending -12.9 meV
400 K, gap 0.05 eV smaller (rough): bending 1.330 eV, width 160 nm
random dopants: rms shift of both edges 44 meV
notch level, hard-wall upper estimate: 0.120 eV
largest minority density near interface: 3.8e+07 cm^-3
band-to-band tunnelling: log10(probability) = -72
peak field / rough breakdown field 0.5 MV/cm: 0.34
field drop over the dipole layer: 8.2 meV
donors in a 5 x 0.4 x 0.4 nm supercell: 8.0e-05
verified
```
